# Why Confinement Undoes Biaxial Tension but Not Uniaxial Compression in Silicon Channels

The holes of a silicon p-channel transistor sit in a narrow well between the oxide and the electric field that attracts them. Stress applied to the channel can raise their mobility. On a (001) surface, however, the gain from in-plane biaxial tension shrinks as the vertical field grows, while the gain from compression along a [110] channel largely survives. Both stresses separate valence bands that are degenerate in the unstressed crystal, and the field separates them too. The question is whether the two separations add or oppose each other, and what else the field does to the band that ends up in front.

## Three orbitals and one confining field

Near the valence band top the states are built from three orbitals, $X$, $Y$ and $Z$, each with two spins. Energies are counted in two ways. The hole energy grows as one moves down into the valence band, and the electron energy is its negative. Holes therefore collect in the state of highest electron energy.

With $A=\hbar^2/2m_0$, cubic symmetry fixes the quadratic hole energy:

$$
H_{XX}=A[Lk_x^2+M(k_y^2+k_z^2)],\qquad H_{XY}=ANk_xk_y ,
$$

and the other elements follow by permuting the axes. Rough typical silicon parameters give $L=5.64$, $M=3.61$ and $N=8.68$.

Along $z$, the surface normal, the coefficient of $k_z^2$ is $M$ for both $X$ and $Y$, and $L$ for $Z$. The out-of-plane masses are thus $m_0/M=0.277\,m_0$ for $X$ and $Y$, and $m_0/L=0.177\,m_0$ for $Z$. Any combination of $X$ and $Y$ has the same out-of-plane mass as $X$.

Let the field be uniform, with force $F$ on a hole, and let the oxide be a hard wall at $z=0$. An orbital with coefficient $c$ obeys

$$
-Ac\,\psi''+Fz\,\psi=\varepsilon\psi .
$$

Measure length in $\ell=(Ac/F)^{1/3}$. Since $Ac/\ell^2=F\ell$, dividing by $F\ell$ leaves the Airy equation, with solution $\psi\propto\mathrm{Ai}(z/\ell-\varepsilon/F\ell)$. The wall requires $\psi(0)=0$, and the first zero of Ai lies at $-2.338$. Hence

$$
\varepsilon_1=2.338\,F\ell=2.338\,(AcF^2)^{1/3}.
$$

The lighter orbital has the higher confinement energy. The field raises the hole energy of $Z$ relative to $X$ and $Y$ by

$$
C(F)=2.338\,(AF^2)^{1/3}\left(L^{1/3}-M^{1/3}\right).
$$

This offset is 41.8 meV at 1 MV/cm. Because it scales as $F^{2/3}$, it is $41.8\times0.5^{2/3}=26.3$ meV at 0.5 MV/cm and 11.8 meV at 0.15 MV/cm.

## What the two stresses do

To first order in strain, symmetry allows the electron energy of $X$ to shift by $l\,e_{xx}+m(e_{yy}+e_{zz})$. Writing this as $m(e_{xx}+e_{yy}+e_{zz})+(l-m)e_{xx}$ isolates a shift common to all orbitals, which can be dropped. With $l-m=3b$, orbital $i$ shifts by $3b\,e_{ii}$. Shear strain couples $X$ and $Y$ by $\sqrt3\,d\,e_{xy}$, where $e_{xy}$ is the tensor component. Here $b=-2.1$ eV and $d=-4.9$ eV.

A biaxial tension of 1 GPa stretches the plane by $e_{xx}=e_{yy}=0.554\%$. The free surface carries no normal stress, so $2C_{12}e_{xx}+C_{11}e_{zz}=0$. With $C_{11}=166$ and $C_{12}=64$ GPa this gives $e_{zz}=-0.427\%$. The electron energy of $Z$ relative to $X$ and $Y$ is

$$
3b(e_{zz}-e_{xx})=6.3\ \mathrm{eV}\times0.00981=61.8\ \mathrm{meV}.
$$

Tension puts $Z$ at the band edge, which is the orbital that confinement pushes away from it.

A compressive stress $\sigma=-1$ GPa along [110] has components $\sigma_{xx}=\sigma_{yy}=\sigma_{xy}=\sigma/2$. The first two form a biaxial compression of half the magnitude, so they give minus half the previous shift: $Z$ moves 30.9 meV below the mean of $X$ and $Y$. The third, with $C_{44}=80$ GPa, gives $e_{xy}=\sigma_{xy}/2C_{44}=-0.312\%$. The states $X'=(X+Y)/\sqrt2$ and $Y'=(X-Y)/\sqrt2$ then shift by $+t$ and $-t$, where

$$
t=\sqrt3\,d\,e_{xy}=26.5\ \mathrm{meV}.
$$

Both signs are negative, so $t$ is positive and $X'$ goes to the edge. Its splitting from $Y'$ is 53.0 meV. Confinement cannot alter this shear splitting, because $X'$ and $Y'$ have the same out-of-plane mass.

## Spin–orbit coupling

The spin–orbit splitting $\Delta=44$ meV is comparable with these energies and has to be included. At zero in-plane wavevector it couples $X'$ and $Y'$ of one spin to $Z$ of the opposite spin. The remaining three states are the time-reversed copy.

Within such a block the three couplings have equal magnitude $g=\Delta/3=14.7$ meV. Without strain or confinement the block must have the eigenvalues $g,g,-2g$, the known fourfold and twofold levels shared between the two blocks. The determinant is then $-2g^3$. For a matrix with zero diagonal the determinant is $2g^3\cos\varphi$, where $\varphi$ is the phase of the product of the three couplings taken around the loop. Hence $\cos\varphi=-1$, and the phases of the basis states can be chosen to make every coupling $-g$. In electron energy,

$$
W=\begin{pmatrix}t&-g&-g\\-g&-t&-g\\-g&-g&\delta\end{pmatrix},\qquad \delta=\delta_{\rm strain}-C(F).
$$

The order is $X',Y',Z$. This form assumes that the envelopes of $Z$ and $X,Y$ overlap fully, although their lengths $\ell$ differ slightly. For 1 GPa tension, $t=0$ and $\delta_{\rm strain}=61.8$ meV. For 1 GPa compression, $t=26.5$ meV and $\delta_{\rm strain}=-30.9$ meV. Confinement enters both cases through the same term, $-C(F)$.

**Tension.** With $t=0$, the combination $(1,-1,0)/\sqrt2$ has energy $g$ and does not couple to $Z$. It is the heavy-hole state. The combination $(1,1,0)/\sqrt2$ has energy $-g$ and couples to $Z$ by $-\sqrt2g$. The upper level of this pair is

$$
E_+=\frac{\delta-g}{2}+\frac12\sqrt{(\delta+g)^2+8g^2}.
$$

Its height above the heavy-hole level is $S=E_+-g$, or, with $g=\Delta/3$,

$$
S=\frac{\delta-\Delta}{2}+\frac12\sqrt{\left(\delta+\frac{\Delta}{3}\right)^2+\frac{8\Delta^2}{9}} .
$$

To find where $S$ vanishes, set the root equal to $\Delta-\delta$ and square:

$$
\delta^2+\tfrac23\Delta\delta+\Delta^2=\delta^2-2\Delta\delta+\Delta^2 .
$$

The solution is $\delta=0$. In this three-level model the levels meet when confinement cancels the strain offset, whatever the value of $\Delta$. In the full well, where the envelopes differ, the crossing field depends weakly on $\Delta$: it is about 1% lower for silicon and about 6% lower for very large $\Delta$. At 1 MV/cm, $\delta=61.8-41.8=20.0$ meV, and the formula gives $S=10.0-22.0+27.0=15.0$ meV. Diagonalizing the well with many envelope functions gives 14.8 meV, down from 41.3 meV at 0.15 MV/cm.

The crossing field follows from $C(F)=61.8$ meV:

$$
F_\times=\left(\frac{61.8}{41.8}\right)^{3/2}\mathrm{MV/cm}=1.80\ \mathrm{MV/cm}.
$$

The full well gives 1.78 MV/cm. Since $F_\times$ grows as stress to the power $3/2$, half the stress lowers it to 0.64 MV/cm, against 0.63 from the full well. Beyond the crossing the heavy-hole state is in front, and more field widens the gap again.

The formula also covers the unstrained channel, where $\delta=-C(F)$ and $S$ is negative. For $\delta\to-\infty$ the root tends to $-\delta-\Delta/3$, so $S\to-2\Delta/3=-29$ meV. The approach is slow: the full well gives a magnitude of 18 meV at 1 MV/cm, 22 meV at 2 MV/cm and 26 meV at 5 MV/cm. Biaxial compression has this same limit. It is not undone by the field, but without shear the splitting saturates at a modest value.

**Compression.** Now let $D=-\delta=30.9\ \mathrm{meV}+C(F)$ be the depth of $Z$. The third row of $W\mathbf c=E\mathbf c$ reads $-g(c_1+c_2)-Dc_3=Ec_3$, so $c_3=-g(c_1+c_2)/(E+D)$. Inserting this in the first two rows adds $q=g^2/(E+D)$ to all four elements of the $X',Y'$ block. Its eigenvalues satisfy

$$
E=q\pm\sqrt{t^2+(g-q)^2},
$$

where $q$ is evaluated at the level being sought. At 1 MV/cm, $D=72.7$ meV. Iteration gives $q=2.1$ and $E=31.4$ meV for the upper level, and $q=4.4$ and $E=-24.0$ meV for the lower. The splitting is 55.4 meV, and the full well gives 55.5 meV. At 0.15 MV/cm the full well gives 50.2 meV, so here the splitting grows slightly with field.

As $D\to\infty$, $q$ vanishes and the splitting tends to

$$
2\sqrt{t^2+g^2}=\sqrt{53.0^2+29.3^2}\ \mathrm{meV}=60.6\ \mathrm{meV},
$$

which no longer depends on the field. The limit is approached slowly: the full well gives 57 meV at 2 MV/cm and 59 meV at 5 MV/cm. Strain supplies the larger part, and confinement removes the disturbance by $Z$.

## The band in front also changes shape

Mobility depends on how fast the holes move and how many final states can scatter them, so a splitting is not yet a mobility. Take a single band with masses $m_1$ along the channel and $m_2$ across it. Its states below energy $E$ fill an ellipse of area $\pi E\sqrt{m_1m_2}/A$ (masses in $m_0$), so its density of states is constant and proportional to $\sqrt{m_1m_2}$. If the elastic scattering rate is proportional to this density, then

$$
\mu=\frac{e\tau}{m_1}\propto\frac{1}{m_1\sqrt{m_1m_2}} .
$$

A small mass along the channel helps twice.

For in-plane wavevector $k$ along [110], $k_x=k_y=k/\sqrt2$. The coefficient of $Ak^2$ for $Z$ is $M=3.61$. For $X'$ it is the average of the $X$ and $Y$ terms plus the coupling between them, $(L+M+N)/2=8.96$. The edge state under compression is therefore much lighter along the channel. Across the channel, along $[\bar110]$, its coefficient is $(L+M-N)/2=0.29$, so there it is heavy. With these bare coefficients the single-band formula gives about 14 for $X'$ ($8.96^{3/2}\times0.29^{1/2}$) against 13 for $Z$ ($3.61^2$). Against the bare $Z$ band, the light channel mass alone therefore gives little advantage, and what confinement and band mixing do to the masses matters.

Confinement modifies both values. The elements $ANk_xk_z$ and $ANk_yk_z$ combine into a coupling $ANk\,k_z$ between $Z$ and $X'$, with $k_z=-i\,d/dz$, while the coupling between $Z$ and $Y'$ cancels. Leave out spin–orbit coupling for the moment. Second-order perturbation theory then lowers the hole energy of the front subband by $(ANk)^2\sum_n|\langle n|d/dz|1\rangle|^2/(E_n-E_1)$, where $n$ runs over the subbands of the other orbital. Dividing the $k^2$ terms by $Ak^2$ gives

$$
\frac{m_0}{m}=c_\parallel-AN^2\sum_n\frac{|\langle n|d/dz|1\rangle|^2}{E_n-E_1},
$$

with $c_\parallel=M$ for $Z$ and $(L+M+N)/2$ for $X'$.

The field dependence can be read from each term. All lengths scale as $F^{-1/3}$, so the numerator grows as $F^{2/3}$. The gap is a fixed strain energy plus a confinement part that also scales as $F^{2/3}$.

- Under compression both parts of every gap are positive, because each $Z$ subband lies above the first $X'$ subband in hole energy. Each term rises with field and levels off.
- Under tension the gap to the first $X'$ subband is $61.8\ \mathrm{meV}-C(F)$, which shrinks. This term grows without limit as the crossing is approached, where the perturbation formula itself fails. Its matrix element is small, however, since it would vanish if $Z$ and $X'$ had the same length $\ell$. At the fields in the table below, the higher $X'$ subbands supply most of the reduction, and their terms also rise with field. Because $Z$ starts from only 3.61, against 8.96 for $X'$, the reduction can change the sign of its inverse mass.

The inverse masses without spin–orbit coupling, from the curvature of the computed subbands, show the contrast:

| Field (MV/cm) | Tension, $m_0/m$ | Compression, $m_0/m$ |
|---|---|---|
| 0.15 | 1.00 | 6.88 |
| 0.5 | −0.34 | 6.35 |
| 1.0 | −1.61 | 6.10 |

A negative value means that the hole energy first falls as $k$ increases, so the subband minimum lies away from $k=0$. The entries are converged to about 0.03. These are not the masses of the complete problem, in which spin–orbit coupling mixes the orbitals. With it, the mean curvature of the lowest pair of levels goes from about 1.3 to −0.4 under tension and from 6.5 to 5.8 under compression between the lowest and highest fields, so the contrast remains. The values in the table leave this mixing out. They isolate a second effect of confinement: under tension it flattens and then inverts the front subband, while under compression the subband stays light along the channel (across it, $m_0/m$ stays near 0.55 with spin–orbit coupling). With spin–orbit coupling the off-centre minimum at 1 GPa tension and 1 MV/cm is only about 4 meV deep, so at 300 K it is the flattening that counts.

## From bands to mobility ratios

The mobility calculation restores spin–orbit coupling and uses the whole subband structure at 300 K. In the relaxation-time approximation

$$
\mu\propto\frac1p\int dE\,S_v(E)\,\tau(E)\left(-\frac{df}{dE}\right),
$$

where $p$ is the hole density, $f$ the Fermi function, and $S_v$ the density of states weighted by the squared velocity along [110]. The scattering rate contains an elastic part proportional to the density of states at $E$, and an optical part proportional to the densities 60 meV above and below, weighted for phonon absorption and emission. The optical strength is three times the elastic one, a chosen round value. All pairs of subbands are given the same overlap. The ratios below compare stressed and unstressed silicon at equal field and at $2\times10^{12}$ holes/cm².

| Field (MV/cm) | Tension, 1 GPa | Tension, 2 GPa | Compression, 1 GPa |
|---|---|---|---|
| 0.15 | 1.45 | 3.81 | 5.51 |
| 0.5 | 1.03 | 2.26 | 5.35 |
| 1.0 | 0.82 | 1.57 | 5.15 |

A finer wavevector grid and energy binning move these ratios by about 2% (5.51 becomes 5.41, 5.15 becomes 5.03), so the second decimal is not significant. At 1 GPa and with a hard wall, tension changes from a gain to a loss. Its splitting at 1 MV/cm, 14.8 meV, is below the thermal energy of about 26 meV and smaller than the 18.3 meV that confinement alone produces in the unstressed channel. The reference channel has itself gained splitting, from 7.3 meV at the lowest field. If the scattering strength is held the same at all fields, its mobility rises by a factor of 1.5 to 1.6 from 0.15 to 1 MV/cm while that of the stretched channel falls only to about 0.9 of its value. Counted this way, most of the fall in the ratio comes from the denominator. The compressed channel rises by a factor of 1.4 to 1.5 over the same range, so it nearly keeps pace with the reference, and the stretched channel does not.

The 2 GPa column shows that splitting is not the whole explanation. At 1 MV/cm its splitting is 71.3 meV, larger than the 55.5 meV under compression, yet its mobility ratio is 1.57 against 5.15. The shape of the front subband matters as well: with spin–orbit coupling, its $m_0/m$ along [110] at this field is about 0.3 at $k=0$, against 5.8 under compression. These zone-centre values show the direction of the effect but not its size, because the subbands are far from parabolic. Put into the single-band formula, relative to the unstressed value of 2.9, they would give ratios of about 0.01 and 1.25. Averaged over the states occupied at 300 K, $m_0/m$ is about 1.25 under 2 GPa tension, 3.7 under compression and 1.5 without stress. The gain has fallen strongly although the crossing, at $2^{3/2}\times1.80=5.1$ MV/cm in the simple formula, is far away (the field in an SiO₂ gate oxide would be three times larger, about 15 MV/cm, at or above breakdown). Stronger tension thus delays the fading but does not stop it: at 2 MV/cm the 2 GPa ratio is down to about 1.0.

## How far the model can be trusted

Stresses near 1 GPa and fields near 1 MV/cm are in the range of strained-channel transistors. The compression ratio of about 5 is not typical: measured gains at such stress are roughly a factor of two. The excess is already present at small stress, where the model's relative gain is roughly 2 per GPa against a measured longitudinal piezoresistance of about 0.7 per GPa. Surface roughness, charged impurities and the true subband overlaps are missing from the table. Weighting each pair of states by the overlap of their six-component envelopes, still in the relaxation-time approximation, lowers the compression ratio to about 3.2 at 0.15 MV/cm and 3.3 at 1 MV/cm. The 1 GPa tension ratio then goes from about 1.1 to 0.8, and the 2 GPa ratio at 1 MV/cm is about 1.0. Scattering by short-range roughness alone gives a compression ratio of about 5.3 at the lowest field and 3.9 at the highest. These two close only part of the difference, and charged impurities remain untested. The band model has limits as well. The occupied holes have an rms wavevector near 1 nm⁻¹ and the calculation extends the quadratic form to 3.6 nm⁻¹, whereas in an empirical-pseudopotential band structure without spin–orbit coupling the light [110] coefficient falls by about 9% at 1 nm⁻¹ and 25% at 2 nm⁻¹, and the heavy one is about 0.4 rather than 0.29. Other common band parameters ($L=5.78$, $M=3.44$, $N=8.64$, or $N$ lowered to 8.4) move the ratios by up to roughly 5%. The ratios should be read for their trend with field, not as device predictions.

The trend survives some changes of the scattering model. With elastic scattering alone, the 1 GPa tension ratio falls from 1.86 to 0.81 between the lowest and highest fields, and the compression ratio from 7.04 to 5.83 (a finer grid lowers these by up to 2%). At $10^{13}$ holes/cm² and 1 MV/cm the two ratios are 0.84 and 4.32. This tests only the filling of the subbands. Blocking of occupied final states, left out of the optical rate, lowers the second ratio to about 3.9, and at this density the field drops by 1.55 MV/cm across the hole layer, so a uniform field no longer describes it. The tension ground state at $k=0$ is also wider, by a factor of 1.14 at 1 MV/cm, but this does not carry over to the mobility: weighting every pair of states by the overlap of their envelope densities leaves the ratio at about 0.82. This loss is computed with a hard wall, and the next correction is large enough to leave its sign open.

The hard wall matters more for the splitting. A real wavefunction enters the oxide, and the lighter $Z$ orbital has the larger amplitude there. Matching the mass-weighted slope at the interface moves the effective wall outward by $cm_{\rm ox}/\kappa$, where $m_{\rm ox}$ is the oxide mass in $m_0$ and $\kappa$ the decay constant, and lowers the level by $F$ times that length. With a rough oxide mass of $0.4\,m_0$ and a barrier of 4.5 eV, the offset $C$ at 1 MV/cm drops by 11.8 meV, to 30.0 meV, in this linear estimate (exact matching of the Airy functions gives a drop of 11.3 meV). Then $\delta=31.8$ meV, and the formula for $S$ gives about 25 meV instead of 15 meV. Applying the 11.3 meV shift of $Z$ to both the stretched and the unstressed channel raises the 1 GPa tension ratio at 1 MV/cm from about 0.8 to about 1.05 with equal overlaps. The model therefore does not settle whether a small gain or a small loss remains at this field. The opposition between tension and confinement remains, but the crossing moves to higher field, so the value of 1.8 MV/cm belongs to the hard wall. It also belongs to the chosen parameters: $L=5.78$, $M=3.44$ (another common set) gives 1.45 MV/cm, and $b$ between $-1.92$ and $-2.35$ eV gives 1.6 to 2.1 MV/cm. Over these choices $S$ at 1 MV/cm ranges from about 10 to 21 meV. With these oxide values the condition $C=61.8$ meV is met near 3.9 MV/cm by exact matching (4.7 in the linear estimate, and 3.4 to 4.8 for oxide masses from 0.3 to $0.6\,m_0$), about 12 MV/cm in an SiO₂ oxide and close to breakdown, so a real device at 1 GPa may not reach the crossing.

Finally, the holes screen the field they sit in. At the density used, the field drops by 0.31 MV/cm across the hole layer. This is a moderate correction at 1 MV/cm but twice the nominal field at 0.15 MV/cm, so the lowest-field entries describe a weakly confined limit rather than a particular bias point. With the screening potential of the ground state included at a nominal 1 MV/cm, the 1 GPa tension splitting is 15.5 meV if the nominal field is the mean field across the layer, against 18.0 meV without stress. It is about 12 meV if the nominal field is the one behind the layer, and 19 meV if it is the surface field, where it exceeds the unstressed 17 meV. The compression splitting stays within 1 meV of 55.5 meV. The field in the tables is best read as the mean field. Read this way, 0.15 MV/cm leaves almost no field behind the layer, while 1 MV/cm at only $2\times10^{12}$ holes/cm² needs a body doping of about $2\times10^{18}$ cm⁻³ (about $10^{19}$ cm⁻³ at 2 MV/cm, for 1 V of band bending), where the neglected impurity scattering is not small. In a gate sweep of one device the density rises together with the field, so the rows of the tables do not trace such a sweep. The main values are in the numerical output below.

## Values computed for the example and the checks

```
masses along z: X,Y 0.277, Z 0.177 m0
L, M, N = 5.641, 3.607, 8.676
SO 44 meV, b -2.1 eV, d -4.9 eV
C11, C12, C44 = 166, 64, 80 GPa
biaxial +1 GPa: exx 0.554, ezz -0.427, exy 0.000 %
[110] -1 GPa: exx -0.277, ezz 0.213, exy -0.312 %
tension lifts Z over X,Y by 61.8 meV
compression puts Z below X,Y by 30.9 meV
shear splitting of X+Y, X-Y: 53.0 meV
F=0.15 MV/cm: confinement offset of Z 11.8 meV
  none: splitting 7.3 meV, Z part 0.00
  bi1: splitting 41.3 meV, Z part 0.92
  bi2: splitting 100.4 meV, Z part 0.98
  uni1: splitting 50.2 meV, Z part 0.02
F=0.5 MV/cm: confinement offset of Z 26.3 meV
  none: splitting 13.8 meV, Z part 0.00
  bi1: splitting 28.1 meV, Z part 0.89
  bi2: splitting 86.2 meV, Z part 0.97
  uni1: splitting 53.5 meV, Z part 0.02
F=1.0 MV/cm: confinement offset of Z 41.8 meV
  none: splitting 18.3 meV, Z part 0.00
  bi1: splitting 14.8 meV, Z part 0.82
  bi2: splitting 71.3 meV, Z part 0.96
  uni1: splitting 55.5 meV, Z part 0.01
uniaxial splitting, strong-field limit 60.6 meV
crossing at 0.5 GPa tension: full 0.63, formula 0.64 MV/cm
crossing at 1.0 GPa tension: full 1.78, formula 1.80 MV/cm
m0/m [110], no SO, F=0.15: bi1 1.00, uni1 6.88
m0/m [110], no SO, F=0.5: bi1 -0.34, uni1 6.35
m0/m [110], no SO, F=1.0: bi1 -1.61, uni1 6.10
basis error at k=1.6/nm: 0.72 meV
300 K, p=2e12/cm2, phonon 60 meV, strength 3
mobility ratio to unstrained, along [110]:
  F=0.15: bi1 1.45, bi2 3.81, uni1 5.51
  F=0.5: bi1 1.03, bi2 2.26, uni1 5.35
  F=1.0: bi1 0.82, bi2 1.57, uni1 5.15
same ratios, elastic scattering only:
  F=0.15: bi1 1.86, bi2 4.63, uni1 7.04
  F=1.0: bi1 0.81, bi2 1.82, uni1 5.83
ratios at F=1.0, p=1e13/cm2: bi1 0.84, bi2 1.54, uni1 4.32
width factor on ratio, F=0.15: bi1 1.15, uni1 1.00
width factor on ratio, F=1.0: bi1 1.14, uni1 1.00
oxide: mass 0.4 m0, barrier 4.5 eV (rough)
penetration cuts Z offset at 1 MV/cm by 11.8 meV
field drop across hole layer 0.31 MV/cm
oxide field at F=1.0: 3.6 MV/cm
largest occupation near k cutoff 0.13 %
```
